# Laplace evidence and BIC for rival rate laws

## 1. Two rate laws for one surface

System: a model copper wiring film exposed to CO and H$_2$O at fixed temperature. The reaction is the water-gas shift, CO + H$_2$O → CO$_2$ + H$_2$.

Premises for both laws:

- The gas is free of products, so reverse steps of the product-forming reactions are dropped.
- All sites $*$ are equivalent, and the coverages are steady.
- $r$ is the rate per site, $\tau=1/r$ the mean time per turnover. $P_w$ and $P_c$ are the partial pressures of H$_2$O and CO.

**Law R (redox).** Water oxidises a vacant site, and CO reduces it again:

- H$_2$O + $*$ → O$*$ + H$_2$, rate $k_1P_w(1-\theta_O)$
- CO + O$*$ → CO$_2$ + $*$, rate $k_2P_c\theta_O$

Sites are vacant or hold O. In the steady state the two rates are equal, so

$$\theta_O=\frac{k_1P_w}{k_1P_w+k_2P_c},\qquad \tau_R=\frac{1}{k_2P_c\theta_O}=\frac1{k_1P_w}+\frac1{k_2P_c}.$$

**Law A (associative).** Water and CO adsorb in equilibrium on the same sites, with constants $K_w$ and $K_c$. The slow step joins gaseous CO to adsorbed water, with rate $kP_c\theta_w$. The intermediate formed decays fast to CO$_2$, H$_2$ and a vacant site, and its coverage is set to zero. The site balance gives

$$\theta_w=\frac{K_wP_w}{1+K_wP_w+K_cP_c},\qquad \tau_A=\frac{1+K_wP_w+K_cP_c}{kK_wP_wP_c}.$$

**Common form.** Choose a reference pressure $P_0$ and set $u=P_0/P_w$, $v=P_0/P_c$. Then

$$\tau_R=a\,u+b\,v,\qquad \tau_A=a\,u+b\,v+c\,uv.$$

For R, $a=1/(k_1P_0)$ and $b=1/(k_2P_0)$. For A,

$$a=\frac{K_c}{kK_wP_0},\quad b=\frac1{kP_0},\quad c=\frac1{kK_wP_0^2},$$

which inverts to $k=1/(bP_0)$, $K_w=b/(cP_0)$, $K_c=a/(cP_0)$.

Law A therefore has one coefficient more than law R. Letting $c\to0$ at fixed $a,b$ means $K_w,K_c\to\infty$ at fixed ratio: an associative surface without vacant sites obeys the redox form. A preference for the form R thus does not exclude associative steps.

## 2. Evidence: definition and premises

Data $D$: readings $y_i$ of $\tau$, $i=1,\dots,n$. Times and the coefficients $a,b,c$ enter logarithms and densities as numbers in seconds.

Error model, the same for every law:

$$y_i=f_i(\beta)+\varepsilon_i,$$

with independent Gaussian $\varepsilon_i$ of mean zero and common unknown standard deviation $\sigma$. The law has $p$ coefficients $\beta$. With $\lambda=\ln\sigma$ the full parameter vector is $\vartheta=(\beta,\lambda)$, of dimension $d=p+1$.

The evidence of a law $M$ is the likelihood averaged over a normalised prior density $\pi$:

$$p(D|M)=\int L(\vartheta)\,\pi(\vartheta)\,d^d\vartheta .$$

By Bayes' theorem the posterior odds of two laws are their prior odds times the ratio of their evidences.

Let $\hat\vartheta$ maximise $L$, let $\hat L=L(\hat\vartheta)$, and define

$$H=-\nabla\nabla\ln L\,\big|_{\hat\vartheta}=nJ .$$

Premises as $n\to\infty$:

1. $\hat\vartheta$ tends to an interior point $\vartheta^*$ of the prior's support. There $\pi$ is continuous and positive, and $\pi$ does not depend on $n$.
2. $J$ tends to a positive definite matrix. Its eigenvalues therefore exceed some $\mu>0$ for large $n$.
3. Near $\hat\vartheta$ the cubic Taylor remainder of $\ln L$ is at most $nK|h|^3$ for a displacement $h$, with $K$ fixed.
4. For every $\delta>0$ there is an $\eta>0$ with $\ln L\le\ln\hat L-n\eta$ wherever $|\vartheta-\hat\vartheta|>\delta$.

For law A with $c$ confined to positive values, premise 1 requires a limit $c^*>0$.

## 3. Laplace's approximation

**Outer region.** By premise 4 and the normalisation of $\pi$, points with $|\vartheta-\hat\vartheta|>\delta$ contribute at most $\hat L e^{-n\eta}$.

**Inner region.** Put $\vartheta=\hat\vartheta+z/\sqrt n$, so $d^d\vartheta=n^{-d/2}d^dz$. The gradient vanishes at the maximum, hence

$$\ln L=\ln\hat L-\tfrac12 z^TJz+\rho,\qquad |\rho|\le \frac{K|z|^3}{\sqrt n}.$$

At fixed $z$, $\rho\to0$. Inside the region $|z|\le\delta\sqrt n$, so $|\rho|\le K\delta|z|^2$. Choose $\delta$ with $K\delta\le\mu/4$. Then

$$-\tfrac12z^TJz+\rho\le-\tfrac14\mu|z|^2 .$$

The integrand is bounded by a constant times an integrable Gaussian. Dominated convergence allows the limit under the integral:

$$p(D|M)=\hat L\,n^{-d/2}\left[\pi(\hat\vartheta)\int e^{-z^TJz/2}d^dz+o(1)\right].$$

The outer part is absorbed in $o(1)$, since $n^{d/2}e^{-n\eta}\to0$.

**Gaussian integral.** Rotate $z$ to the eigenvectors of $J$, with eigenvalues $j_m$. The integral factorises:

$$\prod_{m=1}^d\sqrt{\frac{2\pi}{j_m}}=(2\pi)^{d/2}(\det J)^{-1/2}.$$

Because $\det H=n^d\det J$,

$$\boxed{\ln p(D|M)=\ln\hat L+\ln\pi(\hat\vartheta)+\frac d2\ln2\pi-\frac12\ln\det H+o(1)}$$

**Choice of parameters.** Let $\vartheta$ be a smooth invertible function of $\varphi$, with $T=\partial\vartheta/\partial\varphi$. The density becomes $\pi|\det T|$. At the maximum the gradient term in the transformed Hessian vanishes, so $H$ becomes $T^THT$ and $\sqrt{\det H}$ also gains $|\det T|$. The factors cancel. Using $(a,b,c)$ in place of $(k,K_w,K_c)$, or $\ln\sigma$ in place of $\sigma$, leaves the boxed expression unchanged if the prior is transformed too.

## 4. Gaussian errors

With $S(\beta)=\sum_i[y_i-f_i(\beta)]^2$,

$$\ln L=-\frac n2\ln2\pi-n\lambda-\frac12e^{-2\lambda}S(\beta).$$

**Maximum.** At fixed $\beta$ with $S(\beta)>0$,

$$\frac{\partial\ln L}{\partial\lambda}=-n+e^{-2\lambda}S(\beta)=0\quad\Rightarrow\quad \hat\sigma^2=\frac{S(\beta)}n .$$

Inserting this gives $-\frac n2[\ln(2\pi S(\beta)/n)+1]$, which decreases with $S(\beta)$. The joint maximum thus lies at the least-squares estimate $\hat\beta$. Write $S=S(\hat\beta)$:

$$\ln\hat L=-\frac n2\left[\ln\frac{2\pi S}n+1\right].$$

**Hessian.** At the maximum $\nabla S=0$ and $e^{-2\hat\lambda}=n/S$. Therefore

$$H_{\lambda\lambda}=2n,\qquad H_{\beta\lambda}=0,\qquad H_{\beta\beta}=\frac nS\,W,\qquad W=\tfrac12\nabla\nabla S .$$

Differentiating $S$ twice gives

$$W=\sum_i\left[\nabla f_i\nabla f_i^T-(y_i-f_i)\nabla\nabla f_i\right].$$

For a law linear in its coefficients, $f=X\beta$, the second term vanishes and $W=X^TX$. In both cases

$$\det H=2n\left(\frac nS\right)^p\det W .$$

## 5. From the evidence to BIC

Insert $\ln\det H=d\ln n+\ln\det J$ in the boxed result and multiply by $-2$:

$$-2\ln p(D|M)=-2\ln\hat L+d\ln n-2\ln\pi(\hat\vartheta)-d\ln2\pi+\ln\det J+o(1).$$

By premises 1 and 2 the three terms after $d\ln n$ stay bounded. With $\ln\hat L$ from section 4 and $d=p+1$,

$$-2\ln p(D|M)=\underbrace{n\ln\frac Sn+p\ln n}_{\mathrm{BIC}}+\underbrace{n(1+\ln2\pi)+\ln n}_{\text{same for all laws}}+O(1).$$

The parameter $\sigma$ belongs to every law, so its $\ln n$ sits in the common part. For two laws on the same data,

$$\boxed{\ln\frac{p(D|M_2)}{p(D|M_1)}=-\frac{\mathrm{BIC}_2-\mathrm{BIC}_1}2+O(1)}$$

The $O(1)$ term holds the priors and $\det J$. It is bounded, but nothing in the premises makes it vanish. BIC keeps the terms that grow with $n$.

## 6. Price of one added parameter

Let law 2 have one coefficient more than law 1. BIC favours law 2 when

$$n\ln\frac{S_2}n+(p+1)\ln n<n\ln\frac{S_1}n+p\ln n .$$

Cancel the common terms, divide by $n$ and exponentiate:

$$\boxed{\frac{S_2}{S_1}<n^{-1/n}}$$

As $n\to\infty$, $n^{-1/n}=e^{-(\ln n)/n}\to1$. If $S_2/S_1$ tends to a limit below 1, the added parameter is therefore favoured from some $n$ onward.

**Linear nested laws.** Let the added coefficient be $c$, with law 1 at $c=0$. For a displacement $\delta$ from $\hat\beta$, the sum of squares of law 2 is $S_2+\delta^TW\delta$. Fix $\delta_c$ and minimise over the other components. Stationarity makes $W\delta$ parallel to the unit vector $e_c$:

$$\delta=\kappa W^{-1}e_c,\qquad \delta_c=\kappa(W^{-1})_{cc},\qquad \delta^TW\delta=\kappa\delta_c=\frac{\delta_c^2}{(W^{-1})_{cc}} .$$

Law 1 corresponds to $\delta_c=-\hat c$. The Gaussian of section 3 has covariance $H^{-1}$, so the width of $c$ is $s_c=\sqrt{(S_2/n)(W^{-1})_{cc}}$. With $t=\hat c/s_c$,

$$\frac{S_1}{S_2}=1+\frac{t^2}n,\qquad\text{and BIC favours } c \text{ when}\quad t^2>n\left(n^{1/n}-1\right).$$

## 7. Illustration: redox against associative shift on copper

**Data.** Take $P_0=$ 60 kPa and $n=$ 16 made-up readings of $\tau$ in seconds for the model copper film:

| $P_w$ / kPa | $P_c=$ 60 kPa | 30 kPa | 20 kPa | 15 kPa |
|---|---|---|---|---|
| 60 | 5.4 | 8.0 | 11.6 | 14.4 |
| 30 | 6.9 | 10.8 | 14.2 | 17.1 |
| 20 | 9.6 | 13.2 | 15.9 | 20.0 |
| 15 | 11.8 | 15.0 | 18.9 | 22.5 |

The values of $u$ and $v$ are 1, 2, 3, 4. The rows of $X$ are $(u,v)$ for R and $(u,v,uv)$ for A.

**Fits.** Both laws are linear, so $\hat\beta=(X^TX)^{-1}X^Ty$.

| Law | $p$ | $\hat a$ / s | $\hat b$ / s | $\hat c$ / s | $S$ / s² |
|---|---|---|---|---|---|
| R | 2 | 2.23 | 3.19 | – | 2.92 |
| A | 3 | 2.02 | 2.98 | 0.155 | 0.944 |

All coefficients are positive, as the mechanisms demand. For A they give $K_w=$ 0.319 kPa$^{-1}$ and $K_c=$ 0.216 kPa$^{-1}$.

**BIC.** The observed ratio is $S_A/S_R=$ 0.323. The threshold is $n^{-1/n}=$ 0.841. The ratio lies below it, so the third coefficient is favoured. Equivalently, $t=$ 5.79 exceeds $\sqrt{n(n^{1/n}-1)}=$ 1.74. The difference is

$$\mathrm{BIC}_A-\mathrm{BIC}_R=n\ln\frac{S_A}{S_R}+\ln n,$$

which equals −15.3. BIC alone thus estimates the log evidence ratio as 7.65.

**Laplace evidence.** Take uniform priors. Those for $a$, $b$ and $\lambda$ are common to both laws, have ranges containing both maxima, and cancel. For $c$ the range is 0 to $C$, with an assumed $C=$ 1 s. The estimate $\hat c$ lies more than five widths $s_c$ from either end. The boxed result of section 3 gives

$$\ln B=-\frac n2\ln\frac{S_A}{S_R}-\ln C+\frac12\ln2\pi-\frac12\ln\frac{(n/S_A)^3\det W_A}{(n/S_R)^2\det W_R},$$

where $B=p(D|A)/p(D|R)$. The value is $\ln B=$ 5.21. It differs from the BIC estimate by −2.44, which is the $O(1)$ term of section 5 for these priors and this design.

**Check by integration.** Extend the coefficient integrals over all real values. For a linear law they are Gaussian and yield $(2\pi)^{p/2}\sigma^p(\det W)^{-1/2}$. Extend the $\lambda$ integral likewise and substitute $x=S/(2\sigma^2)$:

$$\int_{-\infty}^{\infty}\sigma^{-(n-p)}e^{-S/(2\sigma^2)}\,d\lambda=\frac12\left(\frac S2\right)^{-(n-p)/2}\Gamma\!\left(\frac{n-p}2\right).$$

The ratio of the two evidences then gives $\ln B=$ 5.33, which differs from the Laplace value by 0.12.

**Role of the prior.** $B$ is proportional to $1/C$. Even odds in the Laplace result would require $C=$ 183 s in place of the assumed range. For equal prior odds and the assumed $C$, the made-up data favour the associative law by a factor $B=$ 183.